# The highest electron energy from Auger neutralization of argon ions at tungsten

## Problem

A slow argon ion Ar⁺, in its ground level $3p^5$, $J=3/2$, approaches a clean, cold tungsten surface of work function $\phi=4.55$ eV. One metal electron drops into the hole of the ion. A second metal electron takes up the energy set free and may leave the surface. This is Auger neutralization.

In parts (a) to (c) the levels are unshifted: the ion has the energy levels of a free ion, and the metal those of an undisturbed metal. Kinetic energies are measured against the vacuum level just outside the tungsten.

The ionization energy $I$ of argon is to be put together from three computed pieces:

- the Hartree–Fock energy difference between Ar⁺ and Ar, 14.554 eV;
- the correlation contribution, 1.289 eV;
- the spin-orbit constant of the $3p$ shell, $\zeta=0.103$ eV.

**(a)** Show that the emitted electron has at most the kinetic energy $E_{\max}=I-2\phi$. State when emission is possible at all.

**(b)** Find $I$, and show that $E_{\max}$ is about 6.7 eV.

**(c)** Find the shape of the spectrum below $E_{\max}$ for a flat band, that is, a constant density of occupied states, with equal transition probability for all pairs of electrons.

**(d)** Take ions of 50 eV and a surface at 300 K. Estimate how far the image force, the speed of the ion, the temperature, the fine structure of the ion and a change of work function move or blur the edge.

## Solution

### (a) The bound

Compare the total energy before and after the event. Let $E_N$ be the ground-state energy of the metal with $N$ electrons, and $E_{\rm Ar}$ that of the atom. Before the event the metal is in its ground state and the ion is far enough away to be free:

$$E_{\rm before}=E_N+E_{\rm Ar}+I .$$

Afterwards the atom is neutral, one electron is free with kinetic energy $E$, and the metal has lost two electrons. If their binding energies below the vacuum level were $\beta_1$ and $\beta_2$, then

$$E_{\rm after}=E_N+\beta_1+\beta_2+E_{\rm Ar}+E .$$

The kinetic energy of the heavy particle is taken to be the same on both sides; this is one meaning of "slow". Equating the two energies gives

$$E=I-\beta_1-\beta_2 .$$

In a cold metal no electron is bound by less than $\phi$. Hence $\beta_1\ge\phi$ and $\beta_2\ge\phi$, and

$$E\le I-2\phi\equiv E_{\max}.$$

Equality requires both electrons to come from the Fermi level. The work function enters twice because the electron that fills the hole must also be taken out of the metal. The expression $I-\phi$, which is 11.24 eV here, leaves out that cost.

The bound does not depend on the picture of independent electrons. After losing two electrons the metal has at least the energy $E_{N-2}$. For a macroscopic metal, whose charging energy is negligible, $E_{N-2}=E_N+2\phi$. Any excitation left behind in the metal or in the atom lowers $E$ further.

Emission needs $E>0$ for some pair, so it requires $I>2\phi$. If $\phi<I<2\phi$, the ion can still be neutralized, but the second electron stays in the metal. If $I<\phi$, the second electron would have to end below the Fermi level, where all states are filled, and Auger neutralization is closed.

**Why energy is conserved between these levels.** The ion state decays, so its energy is not perfectly sharp. Suppose that it decays at a constant rate $\Gamma/\hbar$ from time zero, with amplitude $e^{-\Gamma t/2\hbar}$. A final state whose energy differs by $\Delta$ and whose coupling is $V$ then acquires the amplitude

$$c=-\frac{i}{\hbar}\int_0^\infty V e^{i\Delta t/\hbar-\Gamma t/2\hbar}\,dt
=\frac{-iV}{\Gamma/2-i\Delta},\qquad
|c|^2=\frac{|V|^2}{\Delta^2+\Gamma^2/4}.$$

The normalized line is $(\Gamma/2\pi)/(\Delta^2+\Gamma^2/4)$. For $\Delta_0\gg\Gamma$ the part lying more than $\Delta_0$ above the centre is

$$\int_{\Delta_0}^{\infty}\frac{\Gamma}{2\pi}\frac{d\Delta}{\Delta^2}=\frac{\Gamma}{2\pi\Delta_0},$$

which vanishes as the decay becomes slow.

A small model confirms this without imposing the balance $E=I-\beta_1-\beta_2$ beforehand. It has four metal levels, at 0, 0.6, 1.3 and 2.1 eV below the Fermi level, and free-electron energies on a grid of spacing 0.10 eV. The Schrödinger equation is solved by diagonalization, using the value of $I$ from part (b). The highest emission peak falls at 6.65 eV, within one grid spacing of $E_{\max}$. The share of electrons more than 1 eV above the bound is 0.97% for $\Gamma=0.2$ eV and 0.49% for $\Gamma=0.1$ eV, so it halves with the rate.

### (b) The number

The first two pieces give the ionization energy without spin-orbit coupling:

$$14.554\ \text{eV}+1.289\ \text{eV}=15.843\ \text{eV}.$$

They come from frozen-core CCSD(T) calculations, with an unrestricted Hartree–Fock reference for the ion. The division between the two pieces depends on this choice: a restricted open-shell reference gives a Hartree–Fock difference of 14.728 eV in the cc-pVQZ basis. The Hartree–Fock part uses the cc-pVQZ basis. The correlation part $C_X$ was computed in the cc-pVTZ ($X=3$) and cc-pVQZ ($X=4$) bases and extrapolated with the assumed law $C_X=C_\infty+A/X^3$. Multiplying by $X^3$ and subtracting removes $A$:

$$4^3C_4-3^3C_3=(4^3-3^3)C_\infty
\quad\Rightarrow\quad C_\infty=\frac{64\,C_4-27\,C_3}{37}.$$

Spin-orbit coupling splits the ion level. In atomic units, an electron in a central potential has the coupling $\zeta\,\mathbf L\cdot\mathbf S$ with

$$\zeta=\frac{\alpha^2}{2}\left\langle\frac1r\frac{dV}{dr}\right\rangle
=\frac{\alpha^2}{2}\left\langle\frac{Z_{\rm enc}(r)}{r^3}\right\rangle ,$$

where $\alpha$ is the fine-structure constant and $Z_{\rm enc}$ is the nuclear charge minus the number of electrons inside radius $r$. From $\mathbf J=\mathbf L+\mathbf S$,

$$\mathbf L\cdot\mathbf S=\tfrac12\left[J(J+1)-L(L+1)-S(S+1)\right].$$

With $L=1$ and $S=1/2$ this equals $+\tfrac12$ for $J=3/2$ and $-1$ for $J=1/2$. The shell $3p^5$ has one hole, and for a hole the sign of the coupling is reversed. The level $J=3/2$ therefore lies lower by $\zeta/2=0.051$ eV, and the level $J=1/2$ lies higher by $\zeta$. The closed-shell atom has no such shift, so

$$I=15.843\ \text{eV}-0.051\ \text{eV}=15.79\ \text{eV},$$

$$E_{\max}=15.79\ \text{eV}-2(4.55\ \text{eV})=6.69\ \text{eV}\approx 6.7\ \text{eV},$$

or $1.07\times10^{-18}$ J.

The second decimal is not secure. The extrapolation raised the ionization energy by 0.14 eV above the cc-pVQZ value of 15.707 eV, and correlation of the inner shells, scalar relativistic effects and higher excitations are left out. In the cc-pVTZ basis a different method, EOM-CCSD, gives 15.618 eV against 15.544 eV from CCSD(T). An uncertainty of about 0.1 eV is a reasonable estimate, and "about 6.7 eV" claims no more than that.

### (c) How the spectrum reaches the edge

Write $\beta_i=\phi+x_i$, where $x_i\ge0$ is the depth below the Fermi level. Then $E=E_{\max}-x_1-x_2$. For a flat band and equal transition probabilities, the spectrum counts pairs:

$$N(E)\propto\int_0^\infty\!dx_1\int_0^\infty\!dx_2\;\delta(E_{\max}-E-x_1-x_2).$$

The integral over $x_2$ gives 1 if $0\le x_1\le E_{\max}-E$, and zero otherwise. The integral over $x_1$ then gives the length of that interval:

$$N(E)\propto E_{\max}-E,\qquad 0<E<E_{\max}.$$

This holds if the occupied band is deeper than $E_{\max}$; a depth of 8 eV is assumed here. All electrons with $E>0$ are also taken to escape.

The spectrum falls linearly to zero at the edge, because only one combination, both electrons at the Fermi level, reaches $E_{\max}$. The mean energy is

$$\langle E\rangle=\frac{\int_0^{E_{\max}}E(E_{\max}-E)\,dE}{\int_0^{E_{\max}}(E_{\max}-E)\,dE}
=\frac{E_{\max}^3/6}{E_{\max}^2/2}=\frac{E_{\max}}3=2.23\ \text{eV}.$$

The share above $0.9E_{\max}$ is the ratio of two similar triangles, $(0.1)^2=1\%$. A direct count over 1600 levels gives 0.99%. Within this model, 6.7 eV is thus an end point that few electrons come near. The real density of states of tungsten is not flat, which changes the shape but not the end point. The assumption that every electron with $E>0$ escapes also matters. Most excited electrons fail to cross the surface barrier, the slow ones most of all: in the model that follows, about 2% escape at $E=1$ eV and about 10% at $E_{\max}$. With isotropic excitation inside the metal, a step barrier of $8+4.55$ eV and a free-electron density of final states, the spectrum vanishes at $E=0$, the mean rises to about 3.3 eV, and the share above $0.9E_{\max}$ rises to about 2.7%. These values use the classical escape cone; quantum reflection at an abrupt step changes them to about 3.5 eV and 3.1%.

### (d) What the simple model leaves out

**Image force.** An ion at distance $d$ from the image plane is attracted by its image at distance $2d$. The energy needed to pull it away is

$$U=\int_d^\infty\frac{e^2}{4\pi\varepsilon_0(2z)^2}\,dz=\frac{e^2}{16\pi\varepsilon_0 d}.$$

The electronic energy before neutralization is therefore lower by $U$. The neutral atom has no such attraction, and the energy of the emitted electron is measured just outside the surface but beyond the reach of its own image force, so the balance becomes $E=I-U-\beta_1-\beta_2$. The ion did gain kinetic energy $U$ on its way in, but the atom keeps it. The edge moves down to $I-2\phi-U$.

The shift is 1.80, 1.20 and 0.72 eV at $d=0.2$, 0.3 and 0.5 nm. With 0.3 nm as an assumed neutralization distance,

$$E_{\max}-U=6.69\ \text{eV}-1.20\ \text{eV}=5.49\ \text{eV}.$$

For the inputs chosen here, this is the largest of the corrections. Short-range forces between the surface and the ion or atom are not included, nor is the van der Waals attraction, which for the neutral atom at 0.3 nm is about 0.04 eV for a free-electron metal and 0.15 eV for a perfect conductor. The image formula itself becomes doubtful at such small distances.

**Speed of the ion.** The neutralization rate $W$ grows as the ion approaches. Take $W\propto e^{-z/\lambda}$ and a constant speed $v$ towards the surface, so that $W(t)=W_0e^{gt}$ with $g=v/\lambda$. The probability amplitude of the surviving ion is

$$a(t)=\exp\left[-\frac12\int_{-\infty}^tW\,dt'\right]=e^{-W(t)/2g}.$$

The emission amplitude at an energy $\Delta$ away from exact balance is proportional to

$$A(\Delta)=\int_{-\infty}^{\infty}\sqrt{W(t)}\,e^{-W(t)/2g}\,e^{i\Delta t/\hbar}\,dt .$$

Substitute $x=W/2g$. Then $dx=gx\,dt$, and $e^{i\Delta t/\hbar}$ equals $x^{iy}$ times a constant phase, with $y=\Delta/\hbar g$. Hence

$$|A|^2\propto\left|\int_0^\infty x^{\frac12+iy-1}e^{-x}\,dx\right|^2
=\left|\Gamma_{\rm f}(\tfrac12+iy)\right|^2=\frac{\pi}{\cosh\pi y},$$

where $\Gamma_{\rm f}$ is the gamma function. The last step is its reflection formula, $\Gamma_{\rm f}(s)\Gamma_{\rm f}(1-s)=\pi/\sin\pi s$, at $s=\tfrac12+iy$. The line falls to half its height at $\cosh\pi y=2$, so its full width is

$$\delta E=\frac{2\,\mathrm{arccosh}\,2}{\pi}\,\frac{\hbar v}{\lambda}.$$

The strength $W_0$ has dropped out: a stronger coupling moves the event outwards but does not change its duration. This requires that the ion is neutralized before it is slowed or turned back by the surface, and that its level stays fixed during the event. It also takes the motion to be normal to the surface. Motion along the surface lets the ion exchange an energy $\mathbf v\cdot\Delta\mathbf p$ with the electrons, which for 50 eV and a free-electron band 8 eV deep can reach about 0.3 eV at 45° and 0.4 eV at grazing incidence.

The density of a Fermi-level electron outside the metal falls as $e^{-2\kappa z}$ with $\kappa=\sqrt{2m\phi}/\hbar$, where $m$ is the electron mass. This suggests $\lambda=1/2\kappa=0.0458$ nm. An argon ion of 50 eV has $v=1.55\times10^4$ m/s, and $\delta E=0.19$ eV. For a fixed level, about half of this width lies above the nominal edge. The level is not fixed, however. Neutralization is spread over about $2.4\lambda\approx0.11$ nm, and near 0.3 nm the image shift changes by $U/d\approx4$ eV per nm. With $U(z)$ included in the phase of $A$, the full width becomes about 0.47 eV for neutralization centred at 0.3 nm (0.64 eV at 0.25 nm, 0.27 eV at 0.5 nm), and about 65% of the line lies above $E_{\max}-U(d)$. This larger width depends on $W_0$ through the distance and does not shrink in proportion to the speed: at a third of the speed it is still 0.44 eV. The distance itself is an assumption. The event is centred where $\hbar W=\hbar g=0.22$ eV, so a centre at 0.3 nm needs a rate that extrapolates to about 160 eV at the image plane, whereas 1 to 10 eV there would place the event at 0.07 to 0.17 nm, where the image formula cannot be trusted.

**Temperature.** At temperature $T$ some electrons lie above the Fermi level. For a flat band, the weight of pairs with total energy $s\,kT$ above the cold edge is $kT\int f(x)f(s-x)\,dx$, with $f(x)=1/(1+e^x)$. Putting the terms over a common denominator shows that

$$f(x)f(s-x)=\frac{f(x-s)-f(x)}{e^s-1}.$$

The numerator is the difference of two equal steps displaced by $s$, so its integral is $s$. The weight is therefore $kT\,s/(e^s-1)$. It equals $kT$ at the edge and becomes the linear law of part (c) far below it. At 300 K, $kT=0.0259$ eV, and the weight has dropped to a tenth of its edge value 0.093 eV above the edge.

**Fine structure.** An ion arriving in the level $J=1/2$ carries an additional $3\zeta/2=0.154$ eV, which raises its edge by that amount. This value of $\zeta$ comes from the orbitals of the neutral atom and is somewhat low. The same formula with the orbitals of Ar⁺ gives $\zeta=0.118$ eV and a splitting of about 0.18 eV, and adding exchange and spin-other-orbit terms gives about 0.17 eV. The measured splitting is about 0.177 eV. The effect on $I$, through $\zeta/2$, is below 0.01 eV.

**Work function.** A change $\delta\phi$ moves the edge by $-2\,\delta\phi$. With $I$ held fixed, an increase of 0.3 eV, a modest difference between crystal faces, gives $15.79-2(4.85)=6.09$ eV. The close-packed (110) face, with a work function near 5.2 eV, lowers the edge by about 1.3 eV, as much as the image shift at 0.3 nm.

**Direct impact.** The ion could also knock electrons out by collision, which would add electrons not covered by the bound. Seen from the heavy ion, an electron that meets it head-on at the Fermi speed $v_F$ arrives with speed $v_F+v$ and is reflected with the same speed. In the frame of the metal it leaves with $v_F+2v$, having gained

$$\tfrac12m\left[(v_F+2v)^2-v_F^2\right]=2mv(v+v_F)=0.30\ \text{eV}$$

for a free-electron band 8 eV deep. This is far below the 4.55 eV needed to escape, so in this free-electron picture a single collision ejects no electron from the cold metal.

### The real process

Argon ions of some tens of eV are used in the removal step of plasma atomic layer etching, so 50 eV is a representative, rough value. The assumption of a clean surface is the one such a process breaks most plainly: the tungsten carries a chemically modified layer, whose work function can differ from 4.55 eV, and each 0.1 eV of difference moves the edge by 0.2 eV the other way. The assumption of unshifted levels also fails on a clean surface. If neutralization happens 0.3 nm from the image plane and the image formula holds there, it costs about 1.2 eV and puts the edge near 5.5 eV instead of 6.7 eV. Neither the distance nor the level shift at close range has been computed here, so 5.5 eV shows the size of the effect and is not a prediction.

Both values refer to electrons just outside the surface. In a plasma, the voltage that accelerated the ion inwards also accelerates the electron outwards. If a steady voltage of 50 V gave the ion its energy, the electron enters the plasma with about 50 eV more than it had at the surface.

The computed values are collected in the numerical output below.

## Numbers as computed

```
Work function of tungsten, input: 4.55 eV
Ar ionization, HF difference, QZ: 14.554 eV
Ar ionization, CCSD(T), TZ: 15.544 eV
Ar ionization, EOM-CCSD, TZ: 15.618 eV
Ar ionization, CCSD(T), QZ: 15.707 eV
Correlation part, extrapolated: 1.289 eV
Ar ionization, extrapolated, no spin-orbit: 15.843 eV
Spin-orbit constant zeta of 3p: 0.103 eV
Lowering of I for J=3/2, zeta/2: 0.051 eV
Ar ionization energy I used: 15.79 eV
Cost of two Fermi-level electrons: 9.10 eV
Maximum kinetic energy, unshifted: 6.69 eV
Maximum kinetic energy, unshifted: 1.072e-18 J
Wrong bound I - phi: 11.24 eV
Propagation: highest emission peak: 6.65 eV
Propagation: energy grid spacing: 0.10 eV
Share >1 eV above bound, rate 0.2 eV/hbar: 0.97 %
Share >1 eV above bound, rate 0.1 eV/hbar: 0.49 %
Flat band depth, rough input: 8.0 eV
Flat band, mean kinetic energy: 2.23 eV
Flat band, share above 0.9 E_max: 0.99 %
Image shift at 0.2 nm: 1.80 eV
Image shift at 0.3 nm: 1.20 eV
Image shift at 0.5 nm: 0.72 eV
Edge with image shift at 0.3 nm: 5.49 eV
Ion kinetic energy, input: 50 eV
Ion speed: 1.553e+04 m/s
Rate decay length lambda: 0.0458 nm
Full width from ion speed: 0.19 eV
Surface temperature, input: 300 K
Thermal energy kT: 0.0259 eV
Thermal tail, tenth of edge value: 0.093 eV
Edge rise for J=1/2 ion: 0.154 eV
Work-function change, rough input: 0.3 eV
Edge after that increase: 6.09 eV
Maximum kinetic transfer to electron: 0.30 eV
```
